# Charged-defect scattering matrix elements from supercells and the Brooks-Herring limit

## Result and conventions

A periodic supercell gives the potential of a charged defect with two faults: its long-range tail belongs to an array of defects, and its zero is arbitrary. Both can be repaired. Let \(\Delta V=V_{\rm defect}-V_{\rm host}\) be the electron potential-energy difference in a supercell of volume \(\Omega_s\). For an isolated donor of charge \(+e\), the matrix element between primitive-cell Bloch states is

\[
M(\mathbf k',\mathbf k)=\int_{\rm box}\psi^*_{\mathbf k'}\left[\Delta V-V_{\sigma}^{\rm per}-C\right]\psi_{\mathbf k}\,d^3r+\sum_{\mathbf G}B_{\mathbf G}\,v_\sigma(\mathbf q-\mathbf G;q_s).\tag{1}
\]

Here \(\mathbf q=\mathbf k'-\mathbf k\), \(\mathbf G\) runs over primitive reciprocal vectors, and

\[
v_\sigma(\mathbf Q;q_s)=-\beta\,\frac{e^{-Q^2\sigma^2/2}}{Q^2+q_s^2},\qquad \beta=\frac{e^2}{\varepsilon_0\varepsilon}.\tag{2}
\]

This is the potential of a Gaussian model charge of width \(\sigma\), screened by the lattice and by free carriers with inverse Debye length \(q_s\). \(V_\sigma^{\rm per}\) is its periodic version without carriers, and \(C\) is the value of \(\Delta V-V_\sigma^{\rm per}\) far from the defect. For small \(k\) in an isotropic parabolic valley, first Born order then gives the Brooks-Herring rate

\[
\frac1\tau=\frac{n e^4}{16\pi\sqrt{2m}\,(\varepsilon_0\varepsilon)^2E^{3/2}}\left[\ln(1+\gamma^2)-\frac{\gamma^2}{1+\gamma^2}\right],\quad \gamma^2=\frac{4k^2}{q_s^2}.\tag{3}
\]

The wave vector \(\mathbf k\) is measured from the band minimum \(\mathbf k_0\), so \(\psi_{\mathbf k}=e^{i(\mathbf k_0+\mathbf k)\cdot\mathbf r}u_{\mathbf k}\). The cell average of \(|u_{\mathbf k}|^2\) is one. A state normalised to a volume \(\mathcal V\) therefore has matrix element \(M/\mathcal V\), and \(M\) has the unit eV nm³. \(\Delta V\) is taken to be a local potential, and the box is centred on the defect.

## Why the raw supercell integral fails

The product of two Bloch states contains a slow phase and a lattice-periodic factor:

\[
\psi^*_{\mathbf k'}\psi_{\mathbf k}=e^{-i\mathbf q\cdot\mathbf r}\sum_{\mathbf G}B_{\mathbf G}e^{i\mathbf G\cdot\mathbf r}.
\]

For an isolated potential with transform \(V(\mathbf Q)=\int V(\mathbf r)e^{-i\mathbf Q\cdot\mathbf r}d^3r\), this gives

\[
M=\sum_{\mathbf G}B_{\mathbf G}V(\mathbf q-\mathbf G).\tag{4}
\]

At small \(q\) the term \(\mathbf G=0\) dominates, because \(V(\mathbf q)\simeq-\beta/q^2\).

In linear response the supercell potential is the sum of the isolated potentials of all images, plus a constant. Its Fourier coefficients are \(V(\mathbf K)/\Omega_s\) at the supercell reciprocal vectors \(\mathbf K\neq0\). The neutralising background removes \(\mathbf K=0\). For a cubic box of edge \(L\), the smallest \(K\) is \(2\pi/L\). A scattering vector well below this value falls where the supercell has no data: each wave \(e^{i\mathbf K\cdot\mathbf r}\) integrates to nearly zero against the slowly varying \(e^{-i\mathbf q\cdot\mathbf r}\), and the Coulomb peak is lost.

If \(\mathbf q\) equals a supercell vector \(\mathbf K\) that is not a primitive reciprocal vector, each \(\mathbf q-\mathbf G\) is also a nonzero supercell vector. The box integral then returns (4) without carrier screening. The difficulty lies in the values of \(q\) between and below these points, which are the ones transport needs.

## Subtraction and alignment

Subtract the periodic potential of the model charge,

\[
V_\sigma^{\rm per}(\mathbf r)=\frac1{\Omega_s}\sum_{\mathbf K\ne0}v_\sigma(\mathbf K;0)e^{i\mathbf K\cdot\mathbf r}.
\]

Let \(U(\mathbf r)\) be the isolated defect potential minus the isolated model potential, both without carriers. If both have the same charge and the same \(\varepsilon\), their \(1/r\) tails cancel and \(U\) is short-ranged. Its periodic sum has the coefficient \(\tilde U(0)/\Omega_s\) at \(\mathbf K=0\), where \(\tilde U(0)=\int U\,d^3r\). The supercell difference lacks this coefficient. With \(\Delta_0\) the difference between the potential zeros of the two calculations,

\[
\Delta V-V_\sigma^{\rm per}=\sum_{\rm images}U+\Delta_0-\frac{\tilde U(0)}{\Omega_s}.
\]

Far from the defect and its images \(U\) vanishes, so the plateau has the value

\[
C=\Delta_0-\frac{\tilde U(0)}{\Omega_s}.\tag{5}
\]

Subtracting \(C\) leaves \(U\) in the box, and adding the isolated model potential through (4) gives (1). In an atomistic calculation the far region also contains ripples on the atomic scale, so the plateau must be averaged over whole primitive cells.

An error \(\delta\) in the constant changes \(M\) in magnitude by

\[
|\delta M|=|\delta|\left|\int_{\rm box}\psi^*_{\mathbf k'}\psi_{\mathbf k}\,d^3r\right|\simeq|\delta|\,\Omega_s|B_0|\left(1-\frac{q^2L^2}{24}\right),\tag{6}
\]

where the last factor is the expansion of \(\prod_i\sin(q_iL/2)/(q_iL/2)\). Two cases follow.

- If the shift \(\Delta_0\) between the potential zeros is left in place, \(\delta=\Delta_0\) is fixed. While \(qL\) is small, the error grows as \(\Omega_s\). If no constant is subtracted at all, \(\delta=C\), which tends to \(\Delta_0\) in a large cell.
- If the spatial mean of the difference is set to zero, \(|\delta|=|\tilde U(0)|/\Omega_s\). While \(qL\) is small, the error is then close to \(|\tilde U(0)|\), and a moderately larger cell does not remove it.

## A dielectric model with a known answer

The error analysis needs a defect whose isolated potential is known. Take a Gaussian core of width \(s\) and the lattice dielectric function

\[
\varepsilon(Q)=1+\frac{\varepsilon-1}{1+Q^2/\lambda^2}=\frac{Q^2+\varepsilon\lambda^2}{Q^2+\lambda^2}.
\]

Partial fractions give

\[
\frac1{Q^2\varepsilon(Q)}=\frac{1/\varepsilon}{Q^2}+\frac{1-1/\varepsilon}{Q^2+\varepsilon\lambda^2}.\tag{7}
\]

The first term is the screened Coulomb tail. The second decays over the length \(1/(\sqrt\varepsilon\lambda)\), so it belongs to \(U\).

The integral \(\tilde U(0)\) is the limit \(Q\to0\) of the difference of the two transforms. From (7),

\[
\frac1{Q^2\varepsilon(Q)}\simeq\frac1\varepsilon\left(\frac1{Q^2}+b\right),\qquad b=\frac{\varepsilon-1}{\varepsilon\lambda^2}.
\]

The Gaussians contribute \(1-Q^2s^2/2\) for the core and \(1-Q^2\sigma^2/2\) for the model charge. The \(1/Q^2\) terms cancel, leaving

\[
\tilde U(0)=-\beta\left[b+\frac{\sigma^2-s^2}{2}\right].\tag{8}
\]

## Free carriers in the tail

The supercell has no mobile carriers. Without compensation the electron density equals the density \(n\) of ionised donors. In a nondegenerate gas a small electrostatic potential \(\phi\) raises the electron density by \(ne\phi/k_BT\). Poisson's equation for the core charge plus this response reads

\[
\varepsilon_0Q^2\varepsilon(Q)\phi=e\,e^{-Q^2s^2/2}-\frac{ne^2}{k_BT}\phi .
\]

With \(q_s^2=ne^2/(\varepsilon_0\varepsilon k_BT)\), the electron potential energy \(-e\phi\) is

\[
V_{\rm joint}(Q)=-\frac{e^2}{\varepsilon_0}\frac{e^{-Q^2s^2/2}}{Q^2\varepsilon(Q)+\varepsilon q_s^2}.\tag{9}
\]

Equation (1) puts carrier screening into the model tail alone. To find the cost, expand both forms at small \(q\) and take out the common factor \(-\beta/(q^2+q_s^2)\). The remaining factors are

\[
\begin{aligned}
\text{joint:}\quad&1-\tfrac12s^2q^2+\frac{bq^4}{q^2+q_s^2},\\
\text{tail only:}\quad&1-\tfrac12\sigma^2q^2+(q^2+q_s^2)\left[b+\tfrac12(\sigma^2-s^2)\right].
\end{aligned}
\]

Subtracting the first from the second, and using \(q^2-q^4/(q^2+q_s^2)=q^2q_s^2/(q^2+q_s^2)\), gives the relative error

\[
\frac{\delta M}{M}\simeq q_s^2\left[b\left(1+\frac{q^2}{q^2+q_s^2}\right)+\frac{\sigma^2-s^2}{2}\right].\tag{10}
\]

It is small when the Debye length is long compared with the range of \(U\). The width \(\sigma\) has an upper limit on two counts: this error, and the need for \(U\) to vanish inside the box.

## From the matrix element to the rate

There are \(n\mathcal V\) donors. If their positions are uncorrelated and they scatter independently, their rates add. The golden rule for momentum relaxation, with spin conserved, is

\[
\frac1\tau=\frac{2\pi}{\hbar}\,n\mathcal V\int\frac{\mathcal V\,d^3k'}{(2\pi)^3}\frac{|M|^2}{\mathcal V^2}(1-\cos\theta)\,\delta(E_{k'}-E_k).
\]

The factor \(1-\cos\theta\) is the fraction of forward momentum lost in an elastic collision. In a parabolic band \(\int k'^2dk'\,\delta(E_{k'}-E_k)=mk/\hbar^2\). If \(|M|^2\) denotes the azimuthal average, the azimuth gives \(2\pi\), and

\[
\frac1\tau=\frac{nmk}{2\pi\hbar^3}\int_{-1}^{1}d\cos\theta\,(1-\cos\theta)|M|^2.\tag{11}
\]

At small \(k\), normalisation gives \(|B_0|=1-O(q^2)\). The short-range part and the terms with \(\mathbf G\ne0\) stay finite, while the tail grows as \(1/(q^2+q_s^2)\). Hence \(M\to-\beta/(q^2+q_s^2)\). If \(q_s/k\) is held fixed, the relative corrections are of order \(k^2\).

Set \(x=1-\cos\theta\), so that \(q^2=2k^2x\), and \(w=q_s^2/2k^2\). Then \(|M|^2=\beta^2/[4k^4(x+w)^2]\). The integrand peaks at small \(x\), and the substitution \(x=w(e^t-1)\) removes the peak:

\[
\int_0^2\frac{x\,dx}{(x+w)^2}=\int_0^{\ln(1+2/w)}(1-e^{-t})\,dt=\ln(1+\gamma^2)-\frac{\gamma^2}{1+\gamma^2},
\]

because \(2/w=\gamma^2\). Call this bracket \(\Lambda\). Then

\[
\frac1\tau=\frac{nm\beta^2}{8\pi\hbar^3k^3}\Lambda .
\]

Inserting \(\hbar^3k^3=(2mE)^{3/2}\) gives (3). The variable \(t\) also suits the numerical angular integral with the full \(M\).

For \(\gamma^2\gg1\), \(\Lambda\simeq\ln\gamma^2-1\), which diverges slowly as screening is removed. For \(\gamma^2\ll1\), \(\Lambda\simeq\gamma^4/2\) and

\[
\frac1\tau\simeq\frac{nmk\beta^2}{\pi\hbar^3q_s^4},
\]

as (11) gives for the angle-independent element \(M=-\beta/q_s^2\). For slow electrons the Born approximation also needs \(1/(q_sa)\ll1\), where \(a=4\pi\varepsilon_0\varepsilon\hbar^2/(me^2)\) is the effective Bohr radius. This second limit is therefore not automatically a valid low-energy law.

## Worked example

The parameters are rough values for lightly doped n-type GaAs at 77 K: \(m=0.067\,m_0\), \(\varepsilon=12.9\) and \(n=10^{15}\) cm⁻³ ionised donors. The Bloch states come from a separable cosine crystal tuned to this mass. It has one site per GaAs atomic volume but does not reproduce the GaAs band structure. The potential difference comes from the dielectric model above, with \(\lambda=4.0\) nm⁻¹, \(s=0.08\) nm and \(\sigma=0.20\) nm, and not from a self-consistent calculation.

The carrier energy is \(3k_BT=19.91\) meV. With \(\Lambda\) nearly constant, \(\tau\propto E^{3/2}\), and the mobility integrand derived below, \(E^3e^{-E/k_BT}\), peaks there. The wave number is \(k=0.1871\) nm⁻¹ and the Debye length is 68.8 nm.

**Alignment.** At 60° scattering \(q=k\), and the screened point charge gives \(|M|=39.831\) eV nm³. Hence

\[
\beta=39.831\,(0.1871^2+68.8^{-2})=1.403\ \text{eV nm}.
\]

With \(b=11.9/(12.9\times16)=0.0577\) nm² and \((\sigma^2-s^2)/2=0.0168\) nm², (8) gives \(\tilde U(0)=-0.104\) eV nm³. The imposed difference of zeros is 0.100 eV. For the cell of \(8^3\) primitive cells, with edge 2.260 nm, (5) predicts

\[
C=0.100+\frac{0.1044}{2.260^3}=0.1090\ \text{eV},
\]

which agrees with the far-region value of 0.10905 eV. For \(12^3\) cells the measured value is 0.10268 eV, again as predicted.

**Matrix elements.** At 60° the supercell route gives 39.66 eV nm³. The raw box integral with zero mean gives 0.020 and 0.027 eV nm³ for the two cells on the real-space grid (0.019 and 0.026 when the box integral is done analytically), less than 0.1% of that value. Here \(qL\) is 0.42 and 0.63, far below the \(2\pi\) at which the supercell first has data.

Leaving the 0.100 eV shift in place produces errors of 1.14 and 3.81 eV nm³, or 2.9% and 9.6% of \(|M|\). The growth follows the volume ratio 3.375, reduced slightly by the last factor in (6). Zero-mean alignment leaves 0.103 and 0.102 eV nm³, close to \(|\tilde U(0)|\) in both cells.

Equation (1) without carriers was tested against the infinite-crystal sum (4) at four angles in both cells. The largest relative difference was \(1.2\times10^{-9}\). This measures the reconstruction within the model, not the accuracy of a real defect potential. With carriers, the largest relative difference from joint screening was \(2.8\times10^{-5}\). For \(q\gg q_s\), (10) predicts \((2\times0.0577+0.0168)/68.8^2=2.8\times10^{-5}\).

**Rate.** Here \(\gamma^2=662\) and \(\Lambda=5.499\). Since \(\beta=4\pi\hbar^2/(ma)\), the rate can be written \(n\sigma_{\rm tr}v\) with \(v=\hbar k/m\) and \(\sigma_{\rm tr}=2\pi\Lambda/(a^2k^4)\). With \(a=10.19\) nm,

\[
\sigma_{\rm tr}=\frac{2\pi\times5.499}{10.19^2\times0.1871^4}\simeq272\ \text{nm}^2 .
\]

The Brooks-Herring rate is \(8.78\times10^{10}\) s⁻¹, a relaxation time of 11.4 ps. Using the supercell elements in (11), with the same parabolic final states, gives \(8.73\times10^{10}\) s⁻¹, which is 0.62% lower. At \(k/2\), with \(\gamma\) held fixed, the deviation is 0.16%. The ratio of 3.9 is close to the factor of four expected from a \(k^2\) correction.

The Bloch overlap \(B_0\) alone would lower the rate by 0.95%; the rest of the potential raises it by 0.33%. Most of this rise can be estimated. Neglecting \(q_s^2\), the short-range factor in \(M\) is \(1+(b-s^2/2)q^2\). The mean of \(q^2\) with the weight in (11) is about \(4k^2/\Lambda=0.025\) nm⁻². The rate therefore rises by about \(2\times0.0545\times0.025=0.3\%\). The terms with \(\mathbf G\ne0\) were not separated.

**Mobility.** In a weak field the conductivity is \(e^2\int g(E)(v^2/3)\tau(-\partial f/\partial E)\,dE\). Here \(g\propto\sqrt E\), \(v^2=2E/m\), and for Boltzmann statistics \(-\partial f/\partial E=f/k_BT\). Dividing by \(en\), with \(n=(2/3k_BT)\int gEf\,dE\), gives

\[
\mu=\frac em\,\frac{\int\tau E^{3/2}e^{-E/k_BT}dE}{\int E^{3/2}e^{-E/k_BT}dE}.
\]

In the Born approximation the mean time is 9.7 ps and the impurity-limited mobility is \(2.5\times10^5\) cm²/Vs.

## Error of the Born approximation

Beyond first order, the screened point charge can be treated by partial waves. Write the scattering amplitude as \(f=k^{-1}\sum_l(2l+1)a_lP_l(\cos\theta)\), with \(a_l=e^{i\delta_l}\sin\delta_l=(e^{2i\delta_l}-1)/2i\). Orthogonality of the \(P_l\) gives the total cross-section. The relation \((2l+1)\cos\theta P_l=(l+1)P_{l+1}+lP_{l-1}\) gives the part weighted by \(\cos\theta\). Their difference is

\[
\sigma_{\rm tr}=\frac{4\pi}{k^2}\sum_l\left[(2l+1)|a_l|^2-2(l+1)\,{\rm Re}\,a_l^*a_{l+1}\right].
\]

Split \(2l+1=(l+1)+l\) and shift the index in the second part. The bracket becomes \((l+1)|a_l-a_{l+1}|^2\), so

\[
\sigma_{\rm tr}=\frac{4\pi}{k^2}\sum_l(l+1)\sin^2(\delta_l-\delta_{l+1}).
\]

With the coupling reduced to 2% of its value, at the same \(k\) and \(q_s\), the computed ratio to the Born result is 0.9945 for attraction and 1.0050 for repulsion. This confirms the Born limit to within 0.6%, independently of (11). The remaining differences from one are numerical. The radial integration starts from a series without the \(k^2r^2\) term. At 2% coupling this leaves an error of about \(10^{-4}\) in the \(l=0\) phase shift, which outweighs the true correction: the second Born term raises the rate by 0.14% for attraction and lowers it by 0.14% for repulsion. At full coupling the phase shifts are far larger and the error is negligible.

At full coupling \(ka=1.91\), which is not large. The ratio is 0.967 for the attractive donor and 0.855 for a repulsive centre of equal charge. Attraction thus lies slightly above the Born rate at weak coupling and below it at full coupling, so the weak-coupling slope cannot be extrapolated. The 3% error for the donor applies to this energy and screening.

## Comparison with real GaAs

The main omission is phonon scattering. Estimates at \(3k_BT\), with rough coupling constants, are \(3.2\times10^{10}\) s⁻¹ for polar-optical absorption, \(3.0\times10^{10}\) s⁻¹ for acoustic deformation and \(3.2\times10^{10}\) s⁻¹ for piezoelectric scattering. The first is a total scattering rate, the others are momentum relaxation rates. Their sum is 1.06 times the impurity rate, so the total mobility should be nearer half the value above. Averaging the summed rates over energy gives 0.41 to 0.45 of it, with and without optical-phonon emission, or about \(10^5\) cm²/Vs. With these couplings the phonons alone would allow about \(2.5\times10^5\) cm²/Vs, which is the limit approached by samples much purer than \(10^{15}\) cm⁻³. Real samples also contain compensating acceptors: at fixed carrier density, doubling the number of charged centres doubles the Born impurity rate.

The dielectric constant needs equal care. A supercell with clamped ions has the high-frequency value, here 10.9. Using it for the final static tail would multiply the rate prefactor by \((12.9/10.9)^2=1.40\). If the model charge and the supercell have different \(\varepsilon\), a \(1/r\) tail remains in the difference and no true plateau exists.

Electron-electron collisions are also left out. They conserve total momentum but pass it from fast electrons to slow ones, which the donors scatter strongly. With one electron per donor and constant \(\Lambda\) they multiply the impurity-limited mobility by the Spitzer-Härm factor 0.58. With the energy-dependent \(\Lambda\) used here and an electron-electron logarithm between \(0.4\Lambda\) and \(\Lambda\), the factor is about 0.64 to 0.76, and the mobility including phonons falls by roughly 10%. The remaining effects are smaller or less certain. Degeneracy changes \(q_s^2\) by about 0.6%. A mass-action estimate with the unscreened binding energy of 5.5 meV gives 0.08 neutral donors per ionised donor. The mean donor spacing, 100 nm, is not large compared with the Debye length of 69 nm, so independent scattering is an approximation whose error is not computed here. Linear Debye screening is rough for the same reason: a sphere of one Debye length holds only 1.4 electrons on average, and the donor's potential energy exceeds \(k_BT\) in magnitude within about 14 nm. The rate depends on \(q_s\) only through \(\Lambda\), which changes by about 13% if \(q_s^2\) is doubled or halved. The numerical output lists the remaining inputs and estimates.

## Table of computed values

```
temperature 77 K, ionised donors 1.0e+15 cm^-3
mass 0.067 m0, static eps 12.9, clamped-ion eps 10.9
model cell edge 0.2825 nm, lattice Fourier coefficient 0.6778 eV
model gap 1.355 eV, dielectric crossover 4.0 1/nm
core width 0.08 nm, model-charge width 0.20 nm
thermal energy kT 6.635 meV, carrier energy 3kT 19.91 meV
wave number k 0.1871 1/nm, Debye length 68.8 nm
gamma^2 = 4k^2/qs^2: 662.4, bracket 5.4988
imposed difference of potential zeros 0.100 eV
integral of short-range potential -0.1044 eV nm^3
supercell 8^3: edge 2.260 nm, far constant 0.109048 eV
supercell 12^3: edge 3.390 nm, far constant 0.102681 eV
largest relative error of M, unscreened: 1.2e-09
largest relative error of M, tail-only carrier screening: 2.8e-05
60 deg: |M| supercell route 39.658 eV nm^3
60 deg: |M| screened point charge 39.831 eV nm^3
60 deg: |M| raw box, 8^3 and 12^3: 0.0195, 0.0265 eV nm^3
error, zero-mean alignment, 8^3 and 12^3: 0.1031, 0.1021 eV nm^3
error, zeros not aligned, 8^3 and 12^3: 1.139, 3.809 eV nm^3
Brooks-Herring rate at 3kT 8.7806e+10 1/s, time 11.389 ps
rate from supercell elements 8.7263e+10 1/s
deviation from Brooks-Herring at k -0.619 %, at k/2 -0.159 %
deviation from Bloch overlap alone -0.949 %
mean relaxation time 9.709 ps
Brooks-Herring mobility 2.549e+05 cm2/Vs
effective Bohr radius 10.19 nm, k times Bohr radius 1.906
phase-shift/Born rate, coupling +0.02 and -0.02: 0.99453, 1.00504
phase-shift/Born rate, full attraction 0.967, repulsion 0.855
factor (eps static/clamped)^2 in rate prefactor 1.401
inputs: LO phonon 36 meV, deformation potential 7 eV
inputs: stiffness 140 GPa, piezo coupling K^2 0.003
LO absorption rate 3.20e+10 1/s
acoustic rate 2.96e+10 1/s, piezoelectric rate 3.17e+10 1/s
phonon sum / Brooks-Herring rate 1.063
band density of states 5.66e+16 cm^-3, n/Nc 0.0177
degeneracy correction to qs^2 about 0.62 %
model band energy at k 19.78 meV (parabolic 19.91)
carrier energy / rough GaAs gap of 1.5 eV: 0.0133
unscreened donor binding 5.48 meV, neutral/ionised donors 0.081
mean donor spacing n^(-1/3) 100 nm
```
